# Trap Density from a Capacitance Transient: Two Routes to the Factor Two

A device simulation of an implanted and annealed diode needs a value for the density of electron traps that survived the anneal. Suppose the capacitance recovers by a fraction 0.003127 after a filling pulse, and the doping is \(5\times10^{16}\ \mathrm{cm^{-3}}\). Multiplying the doping by twice this fraction gives \(3.13\times10^{14}\ \mathrm{cm^{-3}}\). In the diode computed below, the true density is \(5\times10^{14}\ \mathrm{cm^{-3}}\). One must therefore decide whether the simple conversion may be used as it stands, which requires knowing where its factor 2 comes from.

## The diode and its capacitance

Take an n-type layer with a blocking contact at \(x=0\), so that depletion extends to one side only. A pulse fills all the electron traps. The original bias is then restored and the traps emit their electrons. Let

- \(N_D\) be the positive space-charge density with all traps emptied, uniform in depth;
- \(N_T\ll N_D\) be the uniform trap density;
- \(C_0\) and \(C_\infty\) be the capacitances per area just after the pulse and after complete emission, at the same band bending \(U\);
- \(\delta=(C_\infty-C_0)/C_\infty\) be the fractional amplitude.

The claim is

\[
N_T\simeq 2N_D\,\delta ,
\]

to leading order in \(N_T/N_D\).

In atomic units, with \(\varepsilon=\kappa/4\pi\) for relative permittivity \(\kappa\), the electrostatic potential obeys \(\phi''=-\rho/\varepsilon\). An electron has charge \(-1\), so its potential energy is \(\psi=-\phi\), and

\[
\psi''=\frac{\rho}{\varepsilon}.
\]

Measure \(\psi\) from the neutral bulk. In the depletion approximation there are no free electrons for \(x<W\), and the material is neutral beyond \(W\). Hence \(\psi(0)=U\) and \(\psi(W)=\psi'(W)=0\). Multiply Poisson's equation by \(x\) and integrate by parts:

\[
\frac1\varepsilon\int_0^W x\rho\,dx
=\big[x\psi'\big]_0^W-\int_0^W\psi'\,dx
=0-\big[\psi(W)-\psi(0)\big]=U .
\]

The capacitance is measured with a small voltage that alternates too fast for the traps to respond. Only the edge moves, uncovering or covering fixed charge of density \(\rho(W)\). Differentiating \(Q=\int_0^W\rho\,dx\) and the expression for \(U\) with respect to the upper limit gives

\[
dQ=\rho(W)\,dW,\qquad dU=\frac{W\rho(W)}{\varepsilon}\,dW,
\qquad C=\frac{dQ}{dU}=\frac{\varepsilon}{W}.
\]

The edge density cancels, so this holds for a non-uniform charge as well. A capacitance transient is a record of the depletion width.

## First derivation: two uniform charge densities

For a uniform density \(N\), the integral for \(U\) gives

\[
U=\frac{N W^2}{2\varepsilon},\qquad
W=\sqrt{\frac{2\varepsilon U}{N}},\qquad
C=\frac{\varepsilon}{W}=\sqrt{\frac{\varepsilon N}{2U}} .
\]

Each filled trap holds one electron more than an emptied one. The density is therefore \(N_D-N_T\) just after the pulse and \(N_D\) at the end. Here traps are taken to change charge right up to the depletion edge, which neglects the band-edge transition region. Since \(U\) is the same in both states,

\[
1-\delta=\frac{C_0}{C_\infty}=\sqrt{1-\frac{N_T}{N_D}} .
\]

Squaring and solving for the trap density,

\[
1-2\delta+\delta^2=1-\frac{N_T}{N_D}
\quad\Longrightarrow\quad
N_T=N_D(2\delta-\delta^2).
\]

For dilute traps \(\delta\) is small, \(\delta^2\) may be dropped, and \(N_T\simeq2N_D\delta\). In this route the 2 comes from the square root: a small relative change of charge density changes the capacitance by half as much. The sign is also fixed. Emission raises the positive charge, the same band bending needs a narrower region, and the capacitance rises.

To find the error of the linear formula, put \(r=N_T/N_D\) and expand:

\[
\delta=1-\sqrt{1-r}=\frac r2+\frac{r^2}{8}+\cdots,
\qquad
2N_D\delta=N_T\left(1+\frac r4+\cdots\right).
\]

It reads slightly high. In the extreme limit \(r\to1\), the filled traps cancel the whole space charge, \(W\) diverges, \(C_0\to0\) and \(\delta\to1\); the linear formula then gives twice the true density.

The meaning of \(N_D\) matters at second order. For acceptor-like traps, neutral when empty, it is the net shallow-donor density. Donor-like traps are positive when empty. If one then uses the shallow-donor density \(N_s\) in place of \(N_D\), the charge rises from \(N_s\) to \(N_s+N_T\). With \(s=N_T/N_s\),

\[
\delta=1-\frac1{\sqrt{1+s}}=\frac s2-\frac{3s^2}{8}+\cdots,
\qquad
2N_s\delta=N_T\left(1-\frac{3s}{4}+\cdots\right).
\]

The leading term is unchanged, but the reading is now low.

## Second derivation: the lever arm of a trapped electron

Now let the electrons lost during the transient have any dilute profile \(n_T(x)\). The final width is \(W\), and the width just after the pulse is \(W+w\). Equal band bending in the two states requires

\[
\int_0^W xN_D\,dx=\int_0^{W+w}x\,[N_D-n_T(x)]\,dx .
\]

Cancel the common integral from 0 to \(W\):

\[
N_D\left(Ww+\frac{w^2}{2}\right)=\int_0^{W+w}x\,n_T(x)\,dx .
\]

The shift \(w\) is itself proportional to the trapped charge. Both \(w^2/2\) and the part of the right-hand integral beyond \(W\) are therefore second order. To first order,

\[
w=\frac{1}{N_DW}\int_0^W x\,n_T(x)\,dx .
\]

The capacitance relation gives \(\delta=1-W/(W+w)=w/(W+w)\simeq w/W\), and so

\[
\delta=\frac{1}{N_DW^2}\int_0^W x\,n_T(x)\,dx .
\]

An electron at depth \(x\) changes the band bending in proportion to \(x\), whereas a donor uncovered at the edge acts with the full arm \(W\). One trapped electron is thus offset by a fraction \(x/W\) of a donor charge. For uniform filling,

\[
\delta=\frac{N_T}{N_DW^2}\,\frac{W^2}{2}=\frac{N_T}{2N_D},
\]

which is the same result. In this route the 2 is the inverse of the mean lever arm, \(\langle x/W\rangle=1/2\).

## What each derivation assumes

Both routes use the depletion approximation, a fixed \(U\), and trap occupancy frozen at the test frequency. The first needs uniform traps but not dilute ones: within its model, \(N_D(2\delta-\delta^2)\) holds for any \(N_T<N_D\). The second needs dilute traps but not uniform ones, so it can describe incomplete filling and implant damage.

These differences were tested by solving Poisson's equation numerically with thermal free electrons and differentiating the total charge at frozen trap occupancy. The linear reading divided by the true density was 1.056 for acceptor-like traps at \(N_T/N_D=0.20\), and 0.8713 for donor-like traps at \(N_T/N_s=0.20\), with \(N_s\) used in the formula. The leading corrections predict 1.05 and 0.85; the square-root laws agree with the solver to within 0.1% in \(\delta\). At a ratio of 0.01 the two readings were 1.003 and 0.9926. For dilute traps, then, the linearization is a minor source of error. Incomplete occupancy change is a larger one.

## The neglected transition region

Close to the depletion edge the trap level lies below the bulk Fermi level, and the traps there stay filled after the transient. Integrating Poisson's equation inward from the edge gives \(\psi=N_D(W-x)^2/2\varepsilon\). With \(E_F-E_T\) evaluated in the bulk, the trap level crosses the Fermi level where \(\psi=E_F-E_T\), at a distance from the edge

\[
\lambda=\sqrt{\frac{2\varepsilon(E_F-E_T)}{N_D}},\qquad
\frac{\lambda}{W}=\sqrt{\frac{E_F-E_T}{U}} .
\]

Only traps with \(x<W-\lambda\) change charge. The lever-arm integral then gives

\[
\delta=\frac{N_T}{2N_D}\left(1-\frac{\lambda}{W}\right)^2 .
\]

The lost traps are those with the longest arms. For \(\lambda\ll W\) the fractional loss is about \(2\lambda/W\), which falls only as \(U^{-1/2}\): at fixed doping and trap level, quadrupling \(U\) halves \(\lambda/W\). The simple formula thus needs \(\sqrt{(E_F-E_T)/U}\ll1\), a stronger demand than \(E_F-E_T\ll U\).

A pulse to zero bias also leaves a depletion width \(W_p\). If \(W_p>\lambda\), traps at \(x<W_p-\lambda\) are never filled, and the factor becomes

\[
G=\left(1-\frac{\lambda}{W}\right)^2-\left(\frac{W_p-\lambda}{W}\right)^2 .
\]

## Worked example: a tin dioxide Schottky diode

Take n-type SnO\(_2\) at 300 K with \(\kappa=12\), \(N_D=5\times10^{16}\ \mathrm{cm^{-3}}\) and acceptor-like traps of density \(5\times10^{14}\ \mathrm{cm^{-3}}\), 0.60 eV below the conduction band. The band bending is 1 eV at zero bias and \(U=11\) eV under 10 V reverse bias.

In engineering units \(\psi''=e^2N_D/(\kappa\varepsilon_0)=7.54\times10^{-5}\ \mathrm{eV/nm^2}\), where \(\varepsilon_0\) is the vacuum permittivity. Hence

\[
W=\sqrt{\frac{2(11)}{7.54\times10^{-5}}}\ \mathrm{nm}=540\ \mathrm{nm},
\qquad C_\infty=19.67\ \mathrm{nF/cm^2}.
\]

Ideal filling and emission would give \(\delta=1-\sqrt{0.99}=0.005013\), a capacitance change of 0.0986 nF/cm². The simple reading would be \(5.01\times10^{14}\ \mathrm{cm^{-3}}\).

For the transition region, the bulk Fermi level follows from

\[
N_D=2\left(\frac{m k_BT}{2\pi}\right)^{3/2}e^{-(E_C-E_F)/k_BT}.
\]

With a density-of-states mass \(m=0.275\), this gives \(E_C-E_F=0.111\) eV. All donors are taken as ionized; for donors 15 to 35 meV deep the value would be 0.112 to 0.113 eV. Using Boltzmann instead of Fermi statistics here misstates the electron density by 0.49%. Thus \(E_F-E_T=0.489\) eV, and the same curvature gives \(\lambda=114\) nm and \(W_p=163\) nm. The factor is

\[
G=\left(1-\frac{113.9}{540.2}\right)^2-0.0082=0.6226-0.0082=0.614 .
\]

The numerical solution with a real zero-bias pulse gives \(\delta=0.003127\). The simple formula reads

\[
2(5\times10^{16})(0.003127)=3.13\times10^{14}\ \mathrm{cm^{-3}},
\]

37% below the true density. Dividing by \(G\) gives \(5.09\times10^{14}\ \mathrm{cm^{-3}}\), 1.8% above it.

Most of this remainder comes from the thermal tail of free electrons. With \(\psi''=(N_D/\varepsilon)(1-e^{-\psi/k_BT})\), multiplication by \(\psi'\) and integration from the bulk give

\[
\frac{(\psi')^2}{2}=\frac{N_D}{\varepsilon}
\left[\psi-k_BT\left(1-e^{-\psi/k_BT}\right)\right]
\simeq\frac{N_D}{\varepsilon}(\psi-k_BT),
\]

for \(\psi\gg k_BT\). Both \(U\) and \(E_F-E_T\) in the depletion formulas should therefore be lowered by \(k_BT=0.026\) eV. This raises \((1-\lambda/W)^2\) from 0.623 to 0.631; the solver, with filling throughout, gives 0.634. The same shift, applied also to the zero-bias bending, raises \(G\) from 0.614 to 0.623 and brings the corrected reading to \(5.02\times10^{14}\ \mathrm{cm^{-3}}\). Most of what is left is of second order in \(N_T/N_D\).

## Real diodes and the conditions of measurement

The permittivity, the masses and the 3.6 eV gap are rough typical SnO\(_2\) values. The doping, barrier, bias and trap level are round choices, and the trap is not assigned to a known defect. The assumption most exposed in an implanted diode is uniformity, because implant damage has a depth profile. If the same trap density occupied only the first 200 nm, and the pulse filled all of these traps, the lever-arm law would give a reading of \((200/540.2)^2=0.137\) times the local density; the solver gives 0.1373. The zero-bias pulse above leaves the first \(W_p-\lambda=49\) nm unfilled, which lowers the factor to \((200^2-49^2)/540.2^2=0.129\). A small transient can therefore mean shallow damage rather than a successful anneal.

The doping also carries an error. Since \(1/C^2=2U/(\varepsilon N_D)\) for dilute traps, a measured slope \(d(1/C^2)/dU\) yields \(N_D=2/(\varepsilon\times\text{slope})\), so the inferred \(N_D\) and \(N_T\) vary as \(1/\kappa\). SnO\(_2\) is anisotropic. For the ideal transient and a fixed slope, using \(\kappa=10\) or 14 instead of 12 changes the reading to 6.0 or \(4.3\times10^{14}\ \mathrm{cm^{-3}}\).

The time scales must be well separated. For a capture cross-section \(\sigma=10^{-15}\ \mathrm{cm^2}\) and mean thermal speed \(v=2.05\times10^7\) cm/s, the bulk capture time is \(\tau_c=1/(\sigma vN_D)=0.97\) ns. In equilibrium, capture by empty traps balances emission by filled ones. Without a degeneracy factor, the bulk ratio of filled to empty traps is \(e^{(E_F-E_T)/k_BT}\), so the emission time in the absence of a field is

\[
\tau_e=\tau_c\,e^{(E_F-E_T)/k_BT}=0.16\ \mathrm{s}.
\]

A microsecond pulse is long enough in the neutral region, though capture slows where the electron density falls near the edge. The factor \(G\) and the numerical solution assume a pulse long enough to reach steady occupancy there too; where the trap level crosses the Fermi level, capture is only as fast as emission, so this takes a pulse of order \(\tau_e\) or longer. A shorter pulse fills fewer traps and lowers the reading further: for 1 µs the ratio of reading to true density falls from 0.625 to about 0.60, and for the 200 nm layer from 0.129 to about 0.11. The test signal must alternate much faster than \(1/\tau_e\), and the record must last many \(\tau_e\).

The peak field is \(2U/W=0.407\) MV/cm. Let \(F\) be the corresponding force on an electron. It can speed emission: an electron thermally excited to an energy \(E\) below the band edge may tunnel through the remaining triangular barrier. Relative to full thermal emission, the exponent is

\[
\frac{E}{k_BT}-\frac{4\sqrt{2m}\,E^{3/2}}{3F}.
\]

Its derivative vanishes at \(E=F^2/[8m(k_BT)^2]\), where the exponent equals \(F^2/[24m(k_BT)^3]\). At the contact, the exponential factor at this most favourable energy is about 3. Electrons tunnel from a range of energies, however, and their contributions add. Expanding the exponent to second order about its maximum gives this range an effective width \(\sqrt{4\pi E\,k_BT}\approx6.5\,k_BT\), with \(E\) the most favourable energy. Summed over energy in units of \(k_BT\), the speed-up at the contact is therefore roughly 20 rather than 3. This is a one-dimensional estimate with the density-of-states mass and \(\kappa=12\). It ranges from about 13 (\(\kappa=14\), \(m=0.30\)) to 37 (\(\kappa=10\), \(m=0.23\)), and averaging over emission directions would lower the value 20 to about 4. It also applies only at the contact, where the lever arm vanishes: across the traps that change charge it falls from about 14 to 2, with a lever-arm-weighted mean near 5. The transient is then not a single exponential. Its full amplitude is unchanged if the initial and final occupancies are the same, but extrapolating a single exponential fitted to late times can miss the fast part.

Direct tunnelling through the 1.11 eV contact barrier has an exponent of 96 for \(m=0.23\) and 110 for \(m=0.30\) at \(\kappa=12\). At the same doping it is 88 for \(\kappa=10\) with the light mass and 119 for \(\kappa=14\) with the heavy one. It is negligible in every case. Over an assumed scattering length of 5 nm an electron gains 0.2 eV, far below the gap. Energy can build up over several collisions, however, so this comparison alone does not exclude avalanche multiplication. That needs a breakdown calculation, and leakage through defects or at contact edges must be considered separately.

## Calculated quantities

```
temperature: 300 K
relative permittivity, rough: 12
permittivity range, rough, low: 10
permittivity range, rough, high: 14
electron mass perpendicular, rough: 0.3 m_e
electron mass parallel, rough: 0.23 m_e
density-of-states mass: 0.2746 m_e
band gap, rough: 3.6 eV
N_D: 5e+16 cm^-3
true N_T: 5e+14 cm^-3
trap depth E_C-E_T: 0.6 eV
band bending at zero bias: 1 eV
reverse bias: 10 V
total band bending U: 11 eV
depletion width W: 540.2 nm
C_inf = eps/W: 19.67 nF/cm2
C_inf from Poisson solver: 19.69 nF/cm2
ideal amplitude delta: 0.005013
ideal C_inf-C_0: 0.09859 nF/cm2
ideal reading 2 N_D delta: 5.013e+14 cm^-3
reading/true, acceptor, N_T/N_D=0.01: 1.003
reading/true, donor, N_T/N_D=0.01: 0.9926
reading/true, acceptor, N_T/N_D=0.20: 1.056
reading/true, donor, N_T/N_D=0.20: 0.8713
E_C-E_F in bulk: 0.1106 eV
E_F-E_T in bulk: 0.4894 eV
transition width lambda: 113.9 nm
factor (1-lambda/W)^2: 0.6226
same factor from solver: 0.634
depletion width in pulse W_p: 162.9 nm
unfilled part near contact: 0.008207
full factor, formula: 0.6144
full factor, solver: 0.6253
realistic amplitude delta: 0.003127
simple reading of it: 3.127e+14 cm^-3
reading after correction: 5.089e+14 cm^-3
damaged-layer depth: 200 nm
layer factor (a/W)^2: 0.1371
layer factor from solver: 0.1373
N_T if permittivity low: 6.015e+14 cm^-3
N_T if permittivity high: 4.296e+14 cm^-3
degeneracy error in density: 0.49 %
capture cross-section: 1e-15 cm2
mean thermal speed: 2.054e+07 cm/s
emission time, no field: 0.162 s
capture time in bulk: 0.974 ns
peak field: 0.407 MV/cm
barrier seen from metal: 1.111 eV
tunnel exponent, parallel mass: 96.1
tunnel exponent, perp. mass: 110
assisted emission speed-up at contact: 3 times
assumed scattering length: 5 nm
energy gained over it: 0.2 eV
```
